# Current-driven transverse wall in a round nanowire: threshold, speed and rotation: a program that tests the result

```python
"""
Result under test: a transverse domain wall in a round nanowire (no transverse
anisotropy), driven by a spin-polarized current, moves and turns with
    V     = u (1 + alpha beta) / (1 + alpha^2)
    Omega = s u (beta - alpha) / (Delta (1 + alpha^2))
u: spin-drift velocity (along electron flow), alpha: damping, beta: nonadiabaticity,
Delta: wall width parameter sqrt(A/K), s: +1 head-to-head, -1 tail-to-tail.
The full vector Landau-Lifshitz-Gilbert equation is integrated on a grid and
compared with these formulas. Simulation units: length Delta0 = sqrt(A/K0),
time 1/w0 with w0 = 2 gamma K0/Ms, fields 2 K0/Ms.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import ive, kve, j1

# ---------------- grid simulation of the vector equation ----------------
# columns: alpha, beta, u, s, K/K0, quartic ratio, Kperp/K0, axial field,
#          axial torque field, pulsed (1: current on only in first quarter)
runs = {
    "beta=0":            (0.1, 0.0, 0.1, 1, 1.0, 0, 0, 0, 0, 0),
    "beta=alpha":        (0.1, 0.1, 0.1, 1, 1.0, 0, 0, 0, 0, 0),
    "beta=3alpha":       (0.1, 0.3, 0.1, 1, 1.0, 0, 0, 0, 0, 0),
    "tail-to-tail":      (0.1, 0.3, 0.1, -1, 1.0, 0, 0, 0, 0, 0),
    "wider wall":        (0.1, 0.3, 0.1, 1, 0.5, 0, 0, 0, 0, 0),
    "tiny current":      (0.1, 0.0, 0.002, 1, 1.0, 0, 0, 0, 0, 0),
    "axial field":       (0.3, 0.0, 0.0, 1, 1.0, 0, 0, 0.05, 0, 0),
    "axial torque":      (0.3, 0.0, 0.0, 1, 1.0, 0, 0, 0, 0.05, 0),
    "field stall":       (0.2, 0.4, 0.2 * 0.1 / 1.08, 1, 1.0, 0, 0, -0.1, 0, 0),
    "non-tanh wall":     (1.0, 0.0, 0.03, 1, 0.25, 4.0, 0, 0, 0, 0),
    "pulse":             (0.1, 0.3, 0.2, 1, 1.0, 0, 0, 0, 0, 1),
    "Kperp stopped":     (0.5, 0.0, 0.1, 1, 1.0, 0, 0.4, 0, 0, 0),
    "Kperp running":     (0.5, 0.0, 0.3, 1, 1.0, 0, 0.4, 0, 0, 0),
    "Kperp locked":      (0.5, 1.0, 0.1, 1, 1.0, 0, 0.4, 0, 0, 0),
}
names = list(runs)
columns = np.array([runs[n] for n in names], float).T[:, :, None]
al, be, drift, sgn, kk, quartic, kperp, hz, htau, pulsed = columns

dz, dt, total_time = 0.2, 0.016, 60.0
z = np.arange(-100, 101) * dz
steps = int(round(total_time / dt))
start = -3.0
arg = (z[None, :] - start) * np.sqrt(kk)
m = np.array([1 / np.cosh(arg), np.zeros_like(arg), -sgn * np.tanh(arg)])
padded = np.empty((3, len(names), len(z) + 4))


def cross(a, b):
    out = np.empty_like(a)
    out[0] = a[1] * b[2] - a[2] * b[1]
    out[1] = a[2] * b[0] - a[0] * b[2]
    out[2] = a[0] * b[1] - a[1] * b[0]
    return out


def rate(m, u):
    padded[:, :, 2:-2] = m
    padded[:, :, :2] = m[:, :, :1]
    padded[:, :, -2:] = m[:, :, -1:]
    left2, left, right, right2 = (padded[:, :, :-4], padded[:, :, 1:-3],
                                  padded[:, :, 3:-1], padded[:, :, 4:])
    slope = (8 * (right - left) - (right2 - left2)) / (12 * dz)
    field = (16 * (right + left) - (right2 + left2) - 30 * m) / (12 * dz**2)
    field[2] += kk * m[2] * (1 + 2 * quartic * (1 - m[2]**2)) + hz
    field[1] += htau * m[0] - kperp * m[1]
    field[0] -= htau * m[1]
    # remove the component of the slope along m left by the finite differences
    slope = slope - m * np.sum(m * slope, axis=0)
    torque = -cross(m, field - be * u * slope) - u * slope
    return (torque + al * cross(m, torque)) / (1 + al**2)


times, positions, angles = [], [], []
for step in range(steps + 1):
    if step % 25 == 0:
        times.append(step * dt)
        positions.append(sgn[:, 0] * m[2].sum(axis=1) * dz / 2)
        angles.append(np.arctan2(m[1].sum(axis=1), m[0].sum(axis=1)))
    u_now = np.where((pulsed > 0) & (step * dt >= total_time / 4 - 1e-9), 0.0, drift)
    r1 = rate(m, u_now)
    r2 = rate(m + dt / 2 * r1, u_now)
    r3 = rate(m + dt / 2 * r2, u_now)
    r4 = rate(m + dt * r3, u_now)
    m = m + dt / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
    m /= np.sqrt(np.sum(m**2, axis=0))
times = np.array(times)
positions = np.array(positions)
angles = np.unwrap(np.array(angles), axis=0)
mid = np.searchsorted(times, 0.75 * total_time)
window = times[-1] - times[mid]
speed = (positions[-1] - positions[mid]) / window
spin = (angles[-1] - angles[mid]) / window
final_width = 0.5 * np.sum(1 - m[2]**2, axis=1) * dz

print("Grid runs; V in Delta0*w0, Omega in w0 (formula | simulated)")
for i, name in enumerate(names[:10]):
    a, b, u, s, k, q, _, h, tau, _ = runs[name]
    # two width integrals of the static profile theta'^2 = k(sin^2 + q sin^4)
    g = lambda t: np.sqrt(k * (1 + q * np.sin(t)**2))
    width_a = 0.5 * quad(lambda t: np.sin(t) / g(t), 0, np.pi)[0]
    width_b = 2 / quad(lambda t: np.sin(t) * g(t), 0, np.pi)[0]
    r = width_a / width_b
    v_formula = (u * (1 + a * b * r) + s * width_a * (a * h - tau)) / (1 + a * a * r)
    w_formula = (s * u * (b - a) / width_b + h + a * tau) / (1 + a * a * r)
    tolerance = 4e-3 * (abs(u) + abs(h) + abs(tau))   # grid error of order dz^4
    print(f" {name:13s} V {v_formula:.5f} | {speed[i]:.5f}"
          f"  Omega {w_formula:.5f} | {spin[i]:.5f}")
    assert abs(speed[i] - v_formula) < tolerance, name
    assert abs(spin[i] - w_formula) < tolerance, name
    assert abs(final_width[i] / width_a - 1) < 0.01, name
    if q:
        print(f" non-tanh wall: width ratio r = {r:.4f}")
        assert r > 1

i = names.index("pulse")
moved = positions[-1, i] - positions[0, i]
moved_formula = 0.2 * (1 + 0.03) / (1 + 0.01) * total_time / 4
print(f" pulse: displacement {moved_formula:.4f} | {moved:.4f} Delta0,"
      f" later speed {abs(speed[i]):.1e}")
assert abs(moved / moved_formula - 1) < 4e-3 and abs(speed[i]) < 1e-4

stopped, running, locked = [names.index("Kperp " + w)
                            for w in ("stopped", "running", "locked")]
print(f" Kperp/K=0.4, beta=0: u=0.1 gives V={abs(speed[stopped]):.4f},"
      f" u=0.3 gives, averaged over part of a half-turn, V={speed[running]:.3f}")
print(f" Kperp/K=0.4, beta=2alpha, u=0.1: V={speed[locked]:.4f},"
      f" |Omega|={abs(spin[locked]):.4f}")
assert abs(speed[stopped]) < 1e-3 and speed[running] > 0.05
assert abs(speed[locked] - 1.0 * 0.1 / 0.5) < 2e-3 and abs(spin[locked]) < 1e-3

# ---------------- magnetostatics of a round wire ----------------


def axial_kernel(x):
    """Demagnetizing factor of an axial wave, x = wave number * radius."""
    return 1 - 2 * ive(1, x) * kve(1, x)


# finite cylinder, length = diameter: kernel route against end-charge route
length = 2.0
kstep = 0.005
k = (np.arange(200000) + 0.5) * kstep
from_kernel = np.sum(axial_kernel(k) * 4 * np.sin(k * length / 2)**2
                     / k**2) * kstep / (np.pi * length)
qgrid = (np.arange(80000) + 0.5) * 0.005
from_charges = 2 / length * np.sum((j1(qgrid) / qgrid)**2
                                   * (1 - np.exp(-qgrid * length))) * 0.005
print(f"Cylinder length=diameter, demag factor: kernel {from_kernel:.4f},"
      f" end charges {from_charges:.4f}")
assert abs(from_kernel - from_charges) < 1.5e-3   # cut-off tail of the k integral


def stray_integral(radius_over_width, points):
    """Integral of demagnetizing energy over z/Delta, in units mu0 Ms^2/2."""
    step = 20.0 / points
    x = (np.arange(points) + 0.5) * step
    axial = axial_kernel(x * radius_over_width)
    transverse = (1 - axial) / 2
    density = np.pi**2 * (axial / np.sinh(np.pi * x / 2)**2
                          + transverse / np.cosh(np.pi * x / 2)**2)
    return np.sum(density) * step / np.pi


# thin wire: must tend to (1/2) * integral of sin^2(theta) = 1, i.e. K = mu0 Ms^2/4
thin_limit = stray_integral(0.01, 4000)
print(f"Thin-wire stray energy / local anisotropy energy: {thin_limit:.4f}")
assert abs(thin_limit - 1) < 2e-3

# elliptic cross-section: centre field from surface charge against b/(a+b)
t = np.arange(2000) * 2 * np.pi / 2000
ax_a, ax_b = 1.5, 1.0
n_charge = np.mean(ax_a * ax_b * np.cos(t)**2
                   / ((ax_a * np.cos(t))**2 + (ax_b * np.sin(t))**2))
assert abs(n_charge - ax_b / (ax_a + ax_b)) < 1e-10

# ---------------- worked example: permalloy-like wire, rough inputs ----------------
mu0, e, hbar, kB = const.mu_0, const.e, const.hbar, const.k
gamma = const.physical_constants["electron gyromag. ratio"][0]
bohr = const.physical_constants["Bohr magneton"][0]
Ms, A, alpha, beta, P = 8.0e5, 1.3e-11, 0.02, 0.04, 0.5
diameter, J, pulse, T = 10e-9, 5e11, 2e-9, 300.0
radius = diameter / 2
area = np.pi * radius**2
K = mu0 * Ms**2 / 4
width = np.sqrt(A / K)
u = P * J * hbar * gamma / (2 * e * Ms)
assert abs(u / (P * J * bohr / (e * Ms)) - 1) < 2e-3   # g factor close to 2
V = u * (1 + alpha * beta) / (1 + alpha**2)
Omega = u * (beta - alpha) / (width * (1 + alpha**2))

print(f"Inputs: Ms {Ms/1e3:.0f} kA/m, A {A*1e12:.0f} pJ/m, alpha {alpha},"
      f" beta {beta}, P {P}")
print(f"Inputs: diameter {diameter*1e9:.0f} nm, J {J/1e4:.1e} A/cm2,"
      f" pulse {pulse*1e9:.0f} ns, T {T:.0f} K")
print(f"gamma = {gamma:.4e} 1/(s T)")
print(f"Shape anisotropy K = {K/1e3:.1f} kJ/m3")
print(f"Exchange length = {np.sqrt(2*A/(mu0*Ms**2))*1e9:.2f} nm")
print(f"Local wall width Delta = {width*1e9:.2f} nm")
print(f"Spin-drift velocity u = {u:.3f} m/s")
print(f"Wall speed V = {V:.3f} m/s; V/u - 1 = {V/u-1:.1e}")
print(f"Rotation rate Omega = {Omega/1e6:.2f} Mrad/s = {Omega/2/np.pi/1e6:.2f} MHz")
print(f"One pulse: displacement {V*pulse*1e9:.1f} nm,"
      f" turn {np.degrees(Omega*pulse):.2f} deg")


def best_width(points):
    energy = lambda w: (2 * A / (w * 1e-9) + mu0 * Ms**2 / 2 * w * 1e-9
                        * stray_integral(radius / (w * 1e-9), points))
    found = minimize_scalar(energy, bounds=(2, 40), method="bounded",
                            options={"xatol": 1e-7})
    assert 2.1 < found.x < 39
    return found.x * 1e-9


coarse, fine = best_width(4000), best_width(8000)
assert abs(coarse - fine) < 1e-12
Omega_nl = u * (beta - alpha) / (fine * (1 + alpha**2))
print(f"Non-local variational width = {fine*1e9:.2f} nm"
      f" (shift on doubling quadrature {abs(fine-coarse)*1e9:.1e} nm)")
print(f"Rotation rate with non-local width = {Omega_nl/1e6:.2f} Mrad/s")

axis_ratio = 1.01
Kperp = mu0 * Ms**2 / 2 * (axis_ratio - 1) / (axis_ratio + 1)
u_c = gamma * Kperp * width / Ms
print(f"1% ellipticity: Kperp = {Kperp/1e3:.2f} kJ/m3, u_c = {u_c:.2f} m/s")
print(f"  as current density for beta=0 without thermal motion: {J/1e4*u_c/u:.2e} A/cm2")
print(f"  u|beta/alpha-1|/u_c = {u*abs(beta/alpha-1)/u_c:.2f} (turns if above 1)")
print(f"  locked speed beta*u/alpha would be {beta*u/alpha:.1f} m/s")

B_pin = 5e-3
u_pin = alpha * gamma * B_pin * width / (1 + alpha * beta)
print(f"Pin of {B_pin*1e3:.0f} mT in an exactly round wire: threshold u = {u_pin:.3f} m/s,"
      f" J = {J/1e4*u_pin/u:.2e} A/cm2")
print(f"Oersted field at surface = {mu0*J*radius/2*1e3:.2f} mT;"
      f" shape field mu0*Ms/2 = {mu0*Ms/2*1e3:.0f} mT")
resistivity, heat_capacity = 2.5e-7, 3.9e6
heating = resistivity * J**2 / heat_capacity
print(f"Rough resistivity {resistivity*1e8:.0f} uOhm cm,"
      f" heat capacity {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"Heating without heat loss = {heating/1e9:.1f} K/ns,"
      f" {heating*pulse:.0f} K per pulse")
D_x = kB * T * alpha * gamma * width / (2 * Ms * area * (1 + alpha**2))
D_phi = D_x / width**2
print(f"Thermal diffusion in an exactly round wire: D_X = {D_x*1e9:.3f} nm2/ns,"
      f" D_phi = {D_phi/1e6:.2f} rad2/us".replace(
          f"{D_x*1e9:.3f}", f"{D_x*1e18/1e9:.3f}"))
print(f"Thermal spread in one pulse in an exactly round wire: {np.sqrt(2*D_x*pulse)*1e9:.2f} nm,"
      f" {np.degrees(np.sqrt(2*D_phi*pulse)):.1f} deg")
print("finished without a failed check")
```

It prints:

```
Grid runs; V in Delta0*w0, Omega in w0 (formula | simulated)
 beta=0        V 0.09901 | 0.09899  Omega -0.00990 | -0.00990
 beta=alpha    V 0.10000 | 0.09998  Omega 0.00000 | 0.00000
 beta=3alpha   V 0.10198 | 0.10196  Omega 0.01980 | 0.01980
 tail-to-tail  V 0.10198 | 0.10196  Omega -0.01980 | -0.01980
 wider wall    V 0.10198 | 0.10198  Omega 0.01400 | 0.01400
 tiny current  V 0.00198 | 0.00198  Omega -0.00020 | -0.00020
 axial field   V 0.01376 | 0.01376  Omega 0.04587 | 0.04587
 axial torque  V -0.04587 | -0.04587  Omega 0.01376 | 0.01376
 field stall   V 0.00000 | -0.00000  Omega -0.09259 | -0.09259
 non-tanh wall V 0.01469 | 0.01468  Omega -0.01383 | -0.01384
 non-tanh wall: width ratio r = 1.0429
 pulse: displacement 3.0594 | 3.0606 Delta0, later speed 2.6e-15
 Kperp/K=0.4, beta=0: u=0.1 gives V=0.0001, u=0.3 gives, averaged over part of a half-turn, V=0.249
 Kperp/K=0.4, beta=2alpha, u=0.1: V=0.1999, |Omega|=0.0000
Cylinder length=diameter, demag factor: kernel 0.3113, end charges 0.3116
Thin-wire stray energy / local anisotropy energy: 1.0003
Inputs: Ms 800 kA/m, A 13 pJ/m, alpha 0.02, beta 0.04, P 0.5
Inputs: diameter 10 nm, J 5.0e+07 A/cm2, pulse 2 ns, T 300 K
gamma = 1.7609e+11 1/(s T)
Shape anisotropy K = 201.1 kJ/m3
Exchange length = 5.69 nm
Local wall width Delta = 8.04 nm
Spin-drift velocity u = 18.110 m/s
Wall speed V = 18.117 m/s; V/u - 1 = 4.0e-04
Rotation rate Omega = 45.03 Mrad/s = 7.17 MHz
One pulse: displacement 36.2 nm, turn 5.16 deg
Non-local variational width = 8.87 nm (shift on doubling quadrature 8.3e-04 nm)
Rotation rate with non-local width = 40.81 Mrad/s
1% ellipticity: Kperp = 2.00 kJ/m3, u_c = 3.54 m/s
  as current density for beta=0 without thermal motion: 9.78e+06 A/cm2
  u|beta/alpha-1|/u_c = 5.11 (turns if above 1)
  locked speed beta*u/alpha would be 36.2 m/s
Pin of 5 mT in an exactly round wire: threshold u = 0.141 m/s, J = 3.91e+05 A/cm2
Oersted field at surface = 1.57 mT; shape field mu0*Ms/2 = 503 mT
Rough resistivity 25 uOhm cm, heat capacity 3.9 J/(cm3 K)
Heating without heat loss = 16.0 K/ns, 32 K per pulse
Thermal diffusion in an exactly round wire: D_X = 0.933 nm2/ns, D_phi = 14.43 rad2/us
Thermal spread in one pulse in an exactly round wire: 1.93 nm, 13.8 deg
finished without a failed check
```
